# Energy-cap bias in phaseless auxiliary-field quantum Monte Carlo for dissociating H2: test program

```python
# Phaseless AFQMC for H2/STO-3G (atomic units), RHF and UHF trials versus FCI.
# Under test: H = Ec + T + 1/2 sum (L-lbar)^2, force bias xb = -i sqrt(dt)(<L>-lbar),
# weight |I| max(0,cos dtheta), caps |xb|<=1 and energies within Eref +- sqrt(2/dt).
# Orbitals g,u; K=(gu|gu); trial orbitals (c,+s) up, (c,-s) down, t=s^2 (RHF: t=0).
# Walkers g+z*u for both spins are singlets. Claims: UHF trial stays near FCI; RHF
# trial at dissociation has error -> K/2 as dt->0, caused by node plus energy cap.
import numpy as np
from scipy.linalg import expm
from scipy.optimize import minimize, brentq
from scipy.sparse import coo_matrix, identity
from scipy.sparse.linalg import splu
from scipy.constants import physical_constants
from pyscf import gto, fci

EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(7)
I2, SX = np.eye(2), np.array([[0., 1.], [1., 0.]])
both = lambda A: np.kron(A, I2) + np.kron(I2, A)

def molecule(R):
    mol = gto.M(atom=[['H', (0, 0, 0)], ['H', (0, 0, R)]], unit='Bohr', basis='sto-3g', verbose=0)
    S = mol.intor('int1e_ovlp')[0, 1]
    C = np.array([[1., 1.], [1., -1.]]) / np.sqrt([2 * (1 + S), 2 * (1 - S)])
    h = C.T @ (mol.intor('int1e_kin') + mol.intor('int1e_nuc')) @ C
    eri = np.einsum('abcd,ap,bq,cr,ds->pqrs', mol.intor('int2e'), C, C, C, C)
    En = mol.energy_nuc()
    H4 = both(h) + eri.transpose(0, 2, 1, 3).reshape(4, 4) + En * np.eye(4)
    Hg, Hu = 2 * h[0, 0] + eri[0, 0, 0, 0] + En, 2 * h[1, 1] + eri[1, 1, 1, 1] + En
    K = eri[0, 1, 0, 1]
    M = h[0, 0] + h[1, 1] + eri[0, 0, 1, 1] - 2 * K + En
    t = max(0., (Hg - M) / (Hg + Hu - 2 * M))
    Ef = (Hg + Hu) / 2 - np.sqrt((Hu - Hg)**2 / 4 + K**2)
    return dict(R=R, S=S, h=h, eri=eri, En=En, H4=H4, Hg=Hg, Hu=Hu, K=K, M=M, t=t, Ef=Ef,
                Eu=(1 - t)**2 * Hg + t**2 * Hu + 2 * t * (1 - t) * M)

def uhf_numeric(m):
    def E(a):
        v = np.kron([np.cos(a[0]), np.sin(a[0])], [np.cos(a[1]), np.sin(a[1])])
        return v @ m['H4'] @ v
    return minimize(E, [.7, -.6], method='Nelder-Mead',
                    options=dict(xatol=1e-8, fatol=1e-13, maxiter=3000, maxfev=3000)).fun

def setup(m, t):
    e, h = m['eri'], m['h']
    c, s = np.sqrt(1 - t), np.sqrt(t)
    g1 = np.sqrt(e[0, 0, 0, 0]); u1 = e[0, 0, 1, 1] / g1
    u2 = np.sqrt(max(e[1, 1, 1, 1] - u1**2, 0.)); rk = np.sqrt(m['K'])
    L = np.array([np.diag([g1, u1]), np.diag([0., u2]), rk * SX])
    up, dn = np.array([c, s]), np.array([c, -s])
    lb = np.array([up @ A @ up + dn @ A @ dn for A in L])
    T = h - .5 * sum(A @ A for A in L) + np.einsum('g,gpq->pq', lb, L)
    Ec = m['En'] - .5 * lb @ lb
    Lh = [both(A) - b * np.eye(4) for A, b in zip(L, lb)]
    assert abs(np.einsum('gpq,grs->pqrs', L, L) - e).max() < 1e-11
    assert abs(Ec * np.eye(4) + both(T) + .5 * sum(A @ A for A in Lh) - m['H4']).max() < 1e-11
    assert abs(T[0, 1]) < 1e-11 and abs(lb[2]) < 1e-12 and abs(h[0, 1]) < 1e-11
    tr = np.kron(up, dn)
    P = dict(c=c, s=s, g1=g1, u1=u1, u2=u2, rk=rk, l1=lb[0], l2=lb[1], Tg=T[0, 0], Tu=T[1, 1],
             hg=h[0, 0], hu=h[1, 1], En=m['En'], Ec=Ec, Eref=tr @ m['H4'] @ tr)
    return P, Lh, tr

def mixed(pg, pu, c, s):
    inv = 1 / (c * pg + s * pu)
    return c * pg * inv, (c * pu + s * pg) * inv

def local_energy(up, dn, P):
    na, xa = mixed(up[0], up[1], P['c'], P['s']); nb, xb = mixed(dn[0], dn[1], P['c'], -P['s'])
    d = P['g1'] - P['u1']
    return (P['En'] + 2 * P['hu'] + (P['hg'] - P['hu']) * (na + nb)
            + (P['u1'] + d * na) * (P['u1'] + d * nb)
            + P['u2']**2 * (1 - na) * (1 - nb) + P['rk']**2 * xa * xb)

def force_bias(pg, pu, P, dt):
    na, xa = mixed(pg, pu, P['c'], P['s']); nb, xb = mixed(pg, pu, P['c'], -P['s'])
    n, f = na + nb, -1j * np.sqrt(dt)
    return [f * (2 * P['u1'] - P['l1'] + (P['g1'] - P['u1']) * n),
            f * (P['u2'] * (2 - n) - P['l2']), f * P['rk'] * (xa + xb)]

def two_body(pg, pu, y, P, dt):
    # orbital map exp(az sz + ax sx); scalar exp(a0) per electron returned as a0
    f = 1j * np.sqrt(dt)
    a0 = .5 * f * (y[0] * (P['g1'] + P['u1'] - P['l1']) + y[1] * (P['u2'] - P['l2']))
    az = .5 * f * (y[0] * (P['g1'] - P['u1']) - y[1] * P['u2'])
    ax = f * P['rk'] * y[2]
    q = ax * ax + az * az
    ch = 1 + q * (1 / 2 + q * (1 / 24 + q * (1 / 720 + q / 40320)))
    sh = 1 + q * (1 / 6 + q * (1 / 120 + q * (1 / 5040 + q / 362880)))
    return ch * pg + sh * (az * pg + ax * pu), ch * pu + sh * (ax * pg - az * pu), a0

overlap = lambda pg, pu, P: (P['c'] * pg)**2 - (P['s'] * pu)**2
xn, wn = np.polynomial.hermite_e.hermegauss(12); wn = wn / wn.sum()
XQ = np.array(np.meshgrid(xn, xn, xn, indexing='ij')).reshape(3, -1)
WQ = np.einsum('i,j,k->ijk', wn, wn, wn).ravel()

def averaged(P, dt, xb=np.zeros(3)):
    y = XQ - xb[:, None]
    g0, u0, a0 = two_body(1., 0., y, P, dt); g1, u1, _ = two_body(0., 1., y, P, dt)
    B = np.array([[g0, g1], [u0, u1]])
    w = WQ * np.exp(2 * a0 + xb @ XQ - xb @ xb / 2)
    return np.einsum('n,pqn,rsn->prqs', w, B, B).reshape(4, 4)

DT, NREP, NW, NSTEP, NEQ = .02, 8, 160, 1000, 350
mols = [molecule(R) for R in (1.4, 3., 4., 6., 10.)]
print(f"dt={DT} 1/Eh, {NREP} populations x {NW} walkers, {NSTEP} steps, {NEQ} discarded")
print(f"energy cap sqrt(2/dt) = {np.sqrt(2/DT):.2f} Eh; 1 Eh = {EV:.4f} eV")
print("R/bohr S  Hgg Huu K M (Eh)")
for m in mols:
    assert abs(fci.direct_spin1.kernel(m['h'], m['eri'], 2, (1, 1), ecore=m['En'])[0] - m['Ef']) < 1e-8
    assert abs(uhf_numeric(m) - m['Eu']) < 1e-8
    print(f"{m['R']:.1f} {m['S']:.5f}  {m['Hg']:.5f} {m['Hu']:.5f} {m['K']:.5f} {m['M']:.5f}")
print("R/bohr E_RHF E_UHF E_FCI (Eh)  t  b/a(UHF) b/a(FCI)")
for m in mols:
    m['rf'] = (m['Hg'] - m['Ef']) / m['K']
    print(f"{m['R']:.1f} {m['Hg']:.5f} {m['Eu']:.5f} {m['Ef']:.5f}  {m['t']:.4f} "
          f"{m['t']/(1-m['t']):.4f} {m['rf']:.4f}")
Rcf = brentq(lambda R: (lambda m: m['Hg'] - m['M'])(molecule(R)), 1.4, 3., xtol=1e-7)
lo, hi = molecule(Rcf - .05), molecule(Rcf + .05)
assert abs(lo['Hg'] - uhf_numeric(lo)) < 1e-8 and hi['Hg'] - uhf_numeric(hi) > 1e-6
print(f"Coulson-Fischer point = {Rcf:.4f} bohr")

# deterministic checks at R = 3 bohr, UHF trial
m = mols[1]; P, Lh, tr = setup(m, m['t'])
rc = lambda *s: rng.normal(size=s) + 1j * rng.normal(size=s)
Pf = setup(m, m['rf'] / (1 + m['rf']))[0]
for _ in range(20):
    up, dn, y, z = rc(2), rc(2), rc(3), rc(1)[0]
    v = np.kron(up, dn)
    assert abs(local_energy(up, dn, P) - tr @ m['H4'] @ v / (tr @ v)) < 1e-8
    a, b, ph = 1 - m['t'], m['t'], np.array([1, z])
    closed = (a * m['Hg'] - b * m['K'] + (a * m['K'] - b * m['Hu']) * z * z) / (a - b * z * z)
    assert abs(local_energy(ph, ph, P) - closed) < 1e-8
    assert abs(local_energy(ph, ph, Pf) - m['Ef']) < 1e-8
    g, u, a0 = two_body(1., z, y, P, DT)
    ref = expm(1j * np.sqrt(DT) * sum(k * A for k, A in zip(y, Lh))) @ np.kron(ph, ph)
    assert abs(np.exp(2 * a0) * np.kron([g, u], [g, u]) - ref).max() < 1e-8
z = .4 + .5j; v = np.kron([1, z], [1, z]); xb = force_bias(1., z, P, DT)
for k, A in enumerate(Lh):
    Fd = lambda e: np.log(tr @ expm(1j * np.sqrt(DT) * e * A) @ v / (tr @ v))
    assert abs((Fd(1e-4) - Fd(-1e-4)) / 2e-4 + xb[k]) < 1e-8
assert abs(averaged(P, DT) - averaged(P, DT, np.array([.3 - .2j, -.1 + .4j, .25 + .3j]))).max() < 1e-9
lead = sum(A @ B @ A @ B + A @ B @ B @ A - 2 * A @ A @ B @ B for A in Lh for B in Lh) / 24
d = .002
got = (averaged(P, d) - expm(-d / 2 * sum(A @ A for A in Lh))) / d**2
assert np.linalg.norm(got - lead) < .05 * np.linalg.norm(lead)
print(f"HS dt^2 error norm R=3: quadrature {np.linalg.norm(got):.3e}, formula {np.linalg.norm(lead):.3e} Eh^2")

def var_I(dt, bias):
    s = np.array(force_bias(1., z, P, dt)) * bias
    g, u, a0 = two_body(1., z, XQ - s[:, None], P, dt)
    I = overlap(g, u, P) / overlap(1., z, P) * np.exp(2 * a0 + s @ XQ - s @ s / 2)
    return WQ @ abs(I - WQ @ I)**2
r0, r1 = var_I(.004, 0) / var_I(.002, 0), var_I(.004, 1) / var_I(.002, 1)
assert abs(r0 - 2) < .2 and abs(r1 - 4) < .4
print(f"walker z={z}: Var I at dt={DT}: no bias {var_I(DT,0):.3e}, force bias {var_I(DT,1):.3e}")
print(f"Var ratio dt=0.004/0.002: no bias {r0:.3f}, force bias {r1:.3f}")

runs = [(m, 'RHF', 0.) for m in mols] + [(m, 'UHF', m['t']) for m in mols[1:]]
Ps, ts_err = [], []
for m, _, t in runs:
    P, Lh, tr = setup(m, t); Ps.append(P)
    half = expm(-DT / 2 * both(np.diag([P['Tg'], P['Tu']])))
    G = half @ averaged(P, DT) @ half * np.exp(-DT * (P['Ec'] - m['Ef']))
    v = np.linalg.matrix_power(G, 4000)[:, 0]
    ts_err.append(abs(tr @ m['H4'] @ v / (tr @ v) - m['Ef']))
assert max(ts_err) < 1e-3
print(f"largest unconstrained time-step error = {1e3*max(ts_err):.4f} mEh")

# Monte Carlo, all populations at once
P = {k: np.repeat([p[k] for p in Ps], NREP)[:, None] for k in Ps[0]}
rows = len(runs) * NREP; ar = np.arange(rows)[:, None]
pg, pu = np.ones((rows, NW), complex), np.zeros((rows, NW), complex)
w = np.ones((rows, NW)); eg, eu = np.exp(-DT / 2 * P['Tg']), np.exp(-DT / 2 * P['Tu'])
cap, lcap = np.sqrt(2 / DT), np.sqrt(2 * DT)
ov = overlap(pg, pu, P); Es = []; loss = np.zeros(rows); clipped = np.zeros(rows)
for step in range(1, NSTEP + 1):
    pg, pu = pg * eg, pu * eu
    xb = [b / np.maximum(1., abs(b)) for b in force_bias(pg, pu, P, DT)]
    x = rng.standard_normal((3, rows, NW))
    pg, pu, a0 = two_body(pg, pu, [x[k] - xb[k] for k in range(3)], P, DT)
    pg, pu = pg * eg, pu * eu
    new = overlap(pg, pu, P); r = new / ov; ov = new
    lnI = (np.log(abs(r)) + 2 * a0.real - DT * (P['Ec'] - P['Eref'])
           + sum((xb[k] * (x[k] - .5 * xb[k])).real for k in range(3)))
    cs = np.maximum(0., np.cos(np.angle(r) + 2 * a0.imag))
    w *= np.exp(np.clip(lnI, -lcap, lcap)) * cs
    if step > NEQ:
        loss += (1 - cs).mean(1); clipped += (abs(lnI) > lcap).mean(1)
    if step % 5 == 0:
        if step > NEQ:
            el = np.clip(local_energy((pg, pu), (pg, pu), P).real, P['Eref'] - cap, P['Eref'] + cap)
            Es.append((w * el).sum(1) / w.sum(1))
        cw = np.cumsum(w, 1); cw = cw / cw[:, -1:] + ar
        pts = (np.arange(NW) + rng.random((rows, 1))) / NW + ar
        idx = np.searchsorted(cw.ravel(), pts.ravel(), side='right').reshape(rows, NW)
        idx = np.clip(idx, ar * NW, ar * NW + NW - 1)
        pg, pu = pg.ravel()[idx], pu.ravel()[idx]
        nm = np.sqrt(abs(pg)**2 + abs(pu)**2); pg, pu = pg / nm, pu / nm
        ov = overlap(pg, pu, P); w = np.ones((rows, NW))
Er = np.mean(Es, 0).reshape(-1, NREP)
E, sig = Er.mean(1), Er.std(1, ddof=1) / np.sqrt(NREP)
loss = loss.reshape(-1, NREP).mean(1) / (NSTEP - NEQ) / DT
clipped = clipped.reshape(-1, NREP).mean(1) / (NSTEP - NEQ)
res = {}
print("trial R/bohr E_ph/Eh err/mEh +- (err/eV) HFerr/mEh cosloss/mEh capfrac")
for k, (m, name, _) in enumerate(runs):
    err = E[k] - m['Ef']; res[name, m['R']] = (err, sig[k], loss[k])
    print(f"{name} {m['R']:.1f} {E[k]:.5f} {1e3*err:.2f} +- {1e3*sig[k]:.2f} ({err*EV:.3f}) "
          f"{1e3*(Ps[k]['Eref']-m['Ef']):.2f} {1e3*loss[k]:.3f} {clipped[k]:.4f}")
assert abs(res['RHF', 1.4][0]) < 2e-3 + 3 * res['RHF', 1.4][1]
for m in mols[1:]:
    assert abs(res['UHF', m['R']][0]) < 5e-3 + 3 * res['UHF', m['R']][1]
for m in mols[1:3]:
    assert abs(res['UHF', m['R']][0]) < .5 * (m['Eu'] - m['Ef'])
for m in mols[2:]:
    assert abs(res['UHF', m['R']][0]) < res['RHF', m['R']][0] < m['Hg'] - m['Ef']
assert abs(res['UHF', 10.][0]) < 5e-4 and res['RHF', 6.][0] > .1 and res['RHF', 10.][0] > .1
assert res['RHF', 10.][2] < 1e-4

# dissociation limit, RHF trial, z = i tan(alpha): transfer operator, returns E - Hgg
def transfer(dt, K, capped=True):
    sg = np.sqrt(K * dt); n = max(400, 2 * int(2 * np.pi / sg)); h = np.pi / n
    al = -np.pi / 2 + h * (np.arange(n) + .5); mb = int(np.ceil(9 * sg / h))
    off = np.arange(-mb, mb + 1)[:, None]; i = np.arange(n)[None, :]; j = (i + off) % n
    b = np.clip(2 * sg * np.tan(al), -1, 1)[None, :]; xi = off * h / sg + b
    lc = np.log(np.cos(al)**2); ln = lc[j] - lc[i] + xi * b - b * b / 2 + K * dt
    C = np.sqrt(2 / dt) if capped else np.inf
    val = h / sg / np.sqrt(2 * np.pi) * np.exp(-xi**2 / 2 + np.clip(ln, -C * dt, C * dt))
    Mx = coo_matrix((val.ravel(), (j.ravel(), (i + 0 * off).ravel())), shape=(n, n))
    lu = splu((Mx - np.exp(1.1 * K * dt) * identity(n)).tocsc())
    p = np.cos(al)**2 + .1
    for _ in range(40):
        p = lu.solve(p); p /= p.sum()
    return -p @ np.minimum(K * np.tan(al)**2, C)

m = mols[-1]; K = m['K']
assert abs(m['Hg'] - K - m['Ef']) < 1e-3
free = transfer(DT, K, False) + m['Hg'] - m['Ef']
assert abs(free) < 1e-3
print(f"R=10: Hgg-K-E_FCI = {1e3*(m['Hg']-K-m['Ef']):.4f} mEh; uncapped operator err = {1e3*free:.4f} mEh")
dts = [DT, 1e-3, 1e-4, 1e-5]; bias = [transfer(d, K) + K for d in dts]
for d, bb in zip(dts, bias):
    print(f"capped operator dt={d:g} 1/Eh: err = {1e3*bb:.2f} mEh = {bb/K:.4f} K, zone {(K*K*d/2)**.25:.4f} rad")
assert abs(res['RHF', 10.][0] - bias[0]) < 4 * res['RHF', 10.][1] + 4e-3
dev = np.array(bias) / K - .5
assert np.all(dev > 0) and np.all(np.diff(dev) < 0) and 1.4 < dev[2] / dev[3] < 2.2
q = 10**.25; lim = (q * bias[3] - bias[2]) / (q - 1)
assert abs(lim / K - .5) < .02
print(f"deviation ratio dt=1e-4/1e-5 = {dev[2]/dev[3]:.3f}, 10^(1/4) = {q:.3f}")
print(f"dt->0 extrapolation = {1e3*lim:.2f} mEh = {lim/K:.4f} K")
print(f"K/2 = {500*K:.2f} mEh = {K/2*EV:.3f} eV")
print("verified")
```

Running it gives:

```
dt=0.02 1/Eh, 8 populations x 160 walkers, 1000 steps, 350 discarded
energy cap sqrt(2/dt) = 10.00 Eh; 1 Eh = 27.2114 eV
R/bohr S  Hgg Huu K M (Eh)
1.4 0.65932  -1.11671 0.46058 0.18126 -0.71307
3.0 0.22619  -0.88528 -0.43170 0.23512 -1.13579
4.0 0.09813  -0.76108 -0.55903 0.26513 -1.19246
6.0 0.01253  -0.64508 -0.61283 0.30402 -1.23707
10.0 0.00004  -0.59597 -0.59575 0.33730 -1.27047
R/bohr E_RHF E_UHF E_FCI (Eh)  t  b/a(UHF) b/a(FCI)
1.4 -1.11671 -1.11671 -1.13728  0.0000 0.0000 0.1134
3.0 -0.88528 -0.95102 -0.98516  0.2624 0.3558 0.4248
4.0 -0.76108 -0.93584 -0.94378  0.4051 0.6810 0.6891
6.0 -0.64508 -0.93323 -0.93340  0.4867 0.9483 0.9484
10.0 -0.59597 -0.93316 -0.93316  0.4999 0.9997 0.9997
Coulson-Fischer point = 2.1797 bohr
HS dt^2 error norm R=3: quadrature 2.464e-03, formula 2.466e-03 Eh^2
walker z=(0.4+0.5j): Var I at dt=0.02: no bias 2.982e-03, force bias 1.995e-05
Var ratio dt=0.004/0.002: no bias 1.997, force bias 3.995
largest unconstrained time-step error = 0.0052 mEh
trial R/bohr E_ph/Eh err/mEh +- (err/eV) HFerr/mEh cosloss/mEh capfrac
RHF 1.4 -1.13729 -0.02 +- 0.35 (-0.000) 20.56 0.892 0.0000
RHF 3.0 -0.95466 30.49 +- 1.68 (0.830) 99.88 1.023 0.0001
RHF 4.0 -0.86178 82.00 +- 2.38 (2.231) 182.70 0.424 0.0003
RHF 6.0 -0.77858 154.82 +- 2.66 (4.213) 288.33 0.037 0.0007
RHF 10.0 -0.74883 184.34 +- 5.52 (5.016) 337.19 0.000 0.0007
UHF 3.0 -0.98434 0.82 +- 0.38 (0.022) 34.14 4.330 0.0000
UHF 4.0 -0.94375 0.03 +- 0.03 (0.001) 7.94 1.526 0.0000
UHF 6.0 -0.93340 -0.00 +- 0.00 (-0.000) 0.17 0.039 0.0000
UHF 10.0 -0.93316 -0.00 +- 0.00 (-0.000) 0.00 0.000 0.0000
R=10: Hgg-K-E_FCI = -0.1099 mEh; uncapped operator err = -0.1099 mEh
capped operator dt=0.02 1/Eh: err = 182.95 mEh = 0.5424 K, zone 0.1837 rad
capped operator dt=0.001 1/Eh: err = 176.29 mEh = 0.5226 K, zone 0.0868 rad
capped operator dt=0.0001 1/Eh: err = 172.94 mEh = 0.5127 K, zone 0.0488 rad
capped operator dt=1e-05 1/Eh: err = 171.05 mEh = 0.5071 K, zone 0.0275 rad
deviation ratio dt=1e-4/1e-5 = 1.786, 10^(1/4) = 1.778
dt->0 extrapolation = 168.63 mEh = 0.4999 K
K/2 = 168.65 mEh = 4.589 eV
verified
```
